# Oxygen Pressure and Electron Density in Acceptor-Compensated Oxide Films: a numerical check

```python
"""
Result under test: in an oxide with a fixed density A of ionized acceptors
compensated by doubly charged oxygen vacancies,
    n = sqrt(2 K / A) * P**(-1/4),   K = [V2+] n^2 sqrt(P).
n, h: electron and hole densities; V2, V1: vacancies of charge +2 and +1;
A0: neutral acceptors; P: oxygen pressure. Densities in cm^-3, P in Torr,
energies in eV, conduction-band edge at zero energy.
The independent road is a numerical minimum of the total free energy.
Material inputs are rough values typical of a strontium titanate film.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gammaln

mp.mp.dps = 60
kB_eV = const.k / const.e
T = 1000.0
kT = kB_eV * T
torr = const.torr

# Rough material inputs
A_main = 1e19
P_main = 1e-6
lattice_nm = 0.39
site_density = 3 / (lattice_nm * 1e-7) ** 3
removal_energy = 5.8
band_mass = 4.0
gap_hot, gap_room = 2.6, 3.2
acceptor_depth, deep_acceptor = 0.3, 0.9
vacancy_depth = 0.3
film_nm = 200.0
permittivity = 80.0
pair_binding = 0.3

# Oxygen molecule: rough rotational and vibrational temperatures in K
theta_rot, theta_vib, spin_states = 2.1, 2300.0, 3
mass_O2 = 2 * 15.999 * const.atomic_mass


def band_density(temp, mass=band_mass):
    return 2 * (2 * np.pi * mass * const.m_e * const.k * temp
                / const.h ** 2) ** 1.5 * 1e-6


def oxygen_potential(P):
    """Chemical potential per oxygen atom, from the O2 ground state."""
    wavelength = const.h / np.sqrt(2 * np.pi * mass_O2 * const.k * T)
    q = (spin_states * const.k * T / (P * torr * wavelength ** 3)
         * T / (2 * theta_rot) / (1 - np.exp(-theta_vib / T)))
    return -0.5 * kT * np.log(q)


def reduction_constant(energy=removal_energy, mass=band_mass):
    return (site_density * band_density(T, mass) ** 2
            * np.exp(-(energy + oxygen_potential(1.0)) / kT))


NC = NV = band_density(T)
K = reduction_constant()
Ki = NC * NV * np.exp(-gap_hot / kT)


def n_law(P, A=A_main, constant=K):
    return np.sqrt(2 * constant / A) * P ** -0.25


def densities(n, P, A, depth):
    V2 = K / (np.sqrt(P) * n ** 2)
    V1 = V2 * 2 * n / NC * np.exp(vacancy_depth / kT)
    h = Ki / n
    ratio = 4 * h / NV * np.exp(depth / kT)
    return n, h, A * ratio / (1 + ratio), V1, V2


def solve_neutrality(P, A=A_main, depth=acceptor_depth):
    def charge(log_n):
        n, h, A0, V1, V2 = densities(np.exp(log_n), P, A, depth)
        return n + A - A0 - 2 * V2 - V1 - h
    root = brentq(charge, np.log(1e2), np.log(1e22), xtol=1e-13)
    return densities(np.exp(root), P, A, depth)


def local_slope(state, A=A_main):
    n, h, A0, V1, V2 = state
    return -(V2 + V1 / 2) / (n + 4 * V2 + V1 + h + A0 * (1 - A0 / A))


def minimize_free_energy(P, A=A_main, depth=acceptor_depth):
    """Stationary point of the free energy at fixed charge neutrality.
    The mass-action solution, shifted by 10 percent, is only a start."""
    removal = mp.mpf((removal_energy + oxygen_potential(P)) / kT)
    gap, level = mp.mpf(gap_hot / kT), mp.mpf(depth / kT)
    trap = mp.mpf(vacancy_depth / kT)
    sites = mp.mpf(site_density)
    A = mp.mpf(A)

    def energy(logs):
        n, h, A0, V1 = [mp.exp(x) for x in logs]
        V2 = (A - A0 + n - h - V1) / 2
        empty = sites - V1 - V2
        return ((V1 + V2) * removal - V1 * (trap + mp.log(2))
                + V2 * mp.log(V2 / sites) + V1 * mp.log(V1 / sites)
                + empty * mp.log(empty / sites)
                + n * (mp.log(n / NC) - 1)
                + h * (mp.log(h / NV) - 1 + gap)
                + A0 * (gap - level - mp.log(4))
                + A0 * mp.log(A0 / A) + (A - A0) * mp.log(1 - A0 / A))

    step = mp.mpf("1e-12")

    def shifted(logs, i, amount):
        new = list(logs)
        new[i] += amount
        return new

    def gradient(logs):
        return [(energy(shifted(logs, i, step))
                 - energy(shifted(logs, i, -step)))
                / (2 * step * mp.exp(logs[i])) for i in range(4)]

    start = solve_neutrality(P, float(A), depth)[:4]
    logs = [mp.log(mp.mpf(x) * mp.mpf("1.1")) for x in start]
    for _ in range(9):
        g = gradient(logs)
        J = mp.matrix(4, 4)
        for j in range(4):
            g_new = gradient(shifted(logs, j, step))
            for i in range(4):
                J[i, j] = (g_new[i] - g[i]) / step
        change = mp.lu_solve(J, -mp.matrix(g))
        logs = [logs[i] + change[i] for i in range(4)]
    assert max(abs(x) for x in gradient(logs)) < mp.mpf("1e-15")
    lowest = energy(logs)
    for i in range(4):
        for amount in (mp.mpf("0.01"), mp.mpf("-0.01")):
            assert energy(shifted(logs, i, amount)) > lowest
    return [float(mp.exp(x)) for x in logs]


def minimized_slope(P, A=A_main, depth=acceptor_depth):
    f = 1.02
    upper = minimize_free_energy(P * f, A, depth)[0]
    lower = minimize_free_energy(P / f, A, depth)[0]
    return np.log(upper / lower) / (2 * np.log(f))


# Gas potential from explicit levels and a change of particle number
for P in (750.0, 75.0):
    count = 1e6
    box = (count * const.k * T / (P * torr)) ** (1 / 3)
    unit = const.h ** 2 / (8 * mass_O2 * box ** 2 * const.k * T)
    levels = np.arange(1, int(7 / np.sqrt(unit)) + 1, dtype=float)
    q_line = np.exp(-unit * levels ** 2).sum()
    J_odd = np.arange(1, 301, 2)
    q_rot = ((2 * J_odd + 1)
             * np.exp(-J_odd * (J_odd + 1) * theta_rot / T)).sum()
    q_vib = np.exp(-np.arange(200) * theta_vib / T).sum()
    log_q = 3 * np.log(q_line) + np.log(spin_states * q_rot * q_vib)
    mu_molecule = -log_q + gammaln(count + 1.5) - gammaln(count + 0.5)
    # Finite box and the classical rotation formula differ below 0.002 kT
    assert abs(mu_molecule / 2 - oxygen_potential(P) / kT) < 2e-3

# Vacancy mixing potential: arrangements gained by adding one vacancy
sites_small = 1e7


def log_arrangements(v):
    return (gammaln(sites_small + 1) - gammaln(v + 1)
            - gammaln(sites_small - v + 1))


for vacant in (1e3, 3e6):
    mixing = log_arrangements(vacant - 1) - log_arrangements(vacant)
    # One site in ten million and rounding leave an error near 1e-7
    assert abs(mixing - np.log(vacant / (sites_small - vacant))) < 1e-6

# Electron density from an integral over wave vectors
full_main = solve_neutrality(P_main)
n_main, h_main, A0_main, V1_main, V2_main = full_main
log_fugacity = np.log(n_main / NC)
k_thermal = np.sqrt(2 * band_mass * const.m_e * const.k * T) / const.hbar
integral = quad(lambda x: x ** 2 / (np.exp(x ** 2 - log_fugacity) + 1),
                0, 8, epsabs=0, epsrel=1e-10)[0]
n_band = k_thermal ** 3 / np.pi ** 2 * integral * 1e-6
assert abs(n_band / n_main - 1) < 1e-6

# Densities and local exponents against the free-energy minimum
for P, A, depth in ((760.0, A_main, acceptor_depth),
                    (P_main, A_main, acceptor_depth),
                    (P_main, A_main, deep_acceptor),
                    (1e-18, A_main, acceptor_depth),
                    (1e-30, A_main, acceptor_depth)):
    state = solve_neutrality(P, A, depth)
    lowest = minimize_free_energy(P, A, depth)
    # Mass action omits site filling, an effect below 0.001 here
    assert np.allclose(lowest, state[:4], rtol=1e-3, atol=0)
    assert abs(minimized_slope(P, A, depth) - local_slope(state, A)) < 5e-4

slope_min = minimized_slope(P_main)
assert abs(slope_min + 0.25) < 1e-3
n_min = minimize_free_energy(P_main)[0]
assert abs(n_min / n_law(P_main) - 1) < 3e-3
slope_undoped = minimized_slope(1e-18, A=1e6)
assert abs(slope_undoped + 1 / 6) < 1e-3
assert abs(minimized_slope(1e-30) + 0.25) > 0.01

# First correction, evaluated with densities taken from the simple law
P_test = 1e-3
n0, h0, A00, V10, _ = densities(n_law(P_test), P_test, A_main,
                              acceptor_depth)
predicted = (h0 + A00 + V10 - n0) / (2 * A_main)
observed = minimize_free_energy(P_test)[0] / n0 - 1
assert abs(observed - predicted) < 2e-4 and abs(predicted) > 1e-3

# Screening potential at a charge: solve u'' = u, u(0)=1, u(far)=0
points, far = 4001, 20.0
dx = far / (points - 1)
bands = np.ones((3, points - 2))
bands[1] = -2 - dx ** 2
right = np.zeros(points - 2)
right[0] = -1
u = solve_banded((1, 1), bands, right)
assert abs((-3 + 4 * u[0] - u[1]) / (2 * dx) + 1) < 1e-3

# Gas arrival rate from the Maxwell velocity distribution
speed = np.sqrt(const.k * T / mass_O2)
mean_inward = speed * quad(
    lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
flux_direct = P_main * torr / (const.k * T) * mean_inward * 1e-4
flux = P_main * torr / np.sqrt(2 * np.pi * mass_O2 * const.k * T) * 1e-4
assert abs(flux / flux_direct - 1) < 1e-7


# Range of pressure with less than 5 percent error in the law
def law_error(log_P):
    P = 10.0 ** log_P
    return solve_neutrality(P)[0] / n_law(P) - 1


P_high = 10 ** brentq(lambda x: law_error(x) - 0.05, -6, 5)
P_low = 10 ** brentq(lambda x: law_error(x) + 0.05, -32, -12)
P_equal = (n_law(1.0) / np.sqrt(Ki)) ** 4

# Sizes of neglected effects
deep = solve_neutrality(P_main, depth=deep_acceptor)
debye_m = np.sqrt(permittivity * const.epsilon_0 * const.k * T
                  / (const.e ** 2 * 4 * V2_main * 1e6))
coulomb = const.e ** 2 / (8 * np.pi * permittivity * const.epsilon_0
                          * debye_m * const.k * T)
coulomb_factor = np.exp(3 * coulomb)
pair_constant = 6 / site_density * np.exp(pair_binding / kT)
pairs = brentq(lambda x: x - pair_constant * (A_main - x)
               * (A_main / 2 - x), 0, A_main / 2)
pair_factor = np.sqrt((A_main / 2) / (A_main / 2 - pairs))
energy_factor = n_law(P_main, constant=reduction_constant(
    removal_energy - 0.1)) / n_law(P_main)
entropy_factor = n_law(P_main, constant=reduction_constant(
    removal_energy - kT)) / n_law(P_main)
mass_factor = n_law(P_main, constant=reduction_constant(
    mass=5.0)) / n_law(P_main)
oxygen_removed = V2_main * film_nm * 1e-7
reaction_probability = oxygen_removed / (2 * flux * 3600)

# Cool to 300 K with the vacancy density frozen
T_room = 300.0
kT_room = kB_eV * T_room
N_room = band_density(T_room)
log_Ki_room = 2 * np.log(N_room) - gap_room / kT_room
frozen_V = V1_main + V2_main


def room_charge(log_h):
    h = np.exp(log_h)
    ratio = 4 * h / N_room * np.exp(acceptor_depth / kT_room)
    return (2 * frozen_V + h - A_main / (1 + ratio)
            - np.exp(log_Ki_room - log_h))


log_h_room = brentq(room_charge, 0, np.log(1e20))
log10_n_room = (log_Ki_room - log_h_room) / np.log(10)

print(f"Temperature {T:.0f} K; kT {kT:.5f} eV")
print(f"Acceptors A {A_main:.2e} cm^-3; film {film_nm:.0f} nm")
print(f"Lattice parameter {lattice_nm:.2f} nm")
print(f"Oxygen sites {site_density:.3e} cm^-3")
print(f"Removal energy {removal_energy:.2f} eV")
print(f"Band masses {band_mass:.1f} electron masses")
print(f"Gap at 1000 K {gap_hot:.2f} eV; at 300 K {gap_room:.2f} eV")
print(f"Acceptor depth {acceptor_depth:.2f} eV")
print(f"Depth of electron on V1 {vacancy_depth:.2f} eV")
print(f"O2 rotational temperature {theta_rot:.1f} K")
print(f"O2 vibrational temperature {theta_vib:.0f} K")
print(f"Band density NC=NV {NC:.3e} cm^-3")
print(f"mu_O at 1 Torr {oxygen_potential(1.0):.4f} eV")
print(f"mu_O at 1e-6 Torr {oxygen_potential(P_main):.4f} eV")
print(f"Reduction constant K {K:.3e} cm^-9 Torr^0.5")
print(f"Product n*h {Ki:.3e} cm^-6")
print(f"Main pressure {P_main:.1e} Torr")
print(f"Main n, quarter law {n_law(P_main):.4e} cm^-3")
print(f"Main n, full neutrality {n_main:.4e} cm^-3")
print(f"Main n, free-energy minimum {n_min:.4e} cm^-3")
print(f"Main holes {h_main:.3e} cm^-3")
print(f"Main V2 {V2_main:.4e} cm^-3; V1 {V1_main:.3e} cm^-3")
print(f"Main neutral acceptors {A0_main:.3e} cm^-3")
print(f"Main exponent from minimum {slope_min:.5f}")
print(f"Undoped exponent, 1e-18 Torr {slope_undoped:.5f}")
print("P (Torr) | n law | n full (cm^-3) | exponent")
for P in (760.0, 1e-3, 1e-6, 1e-12, 1e-18, 1e-30):
    state = solve_neutrality(P)
    print(f"{P:.2e} | {n_law(P):.3e} | {state[0]:.3e} | "
          f"{local_slope(state):.4f}")
print(f"Law within 5%: {P_low:.2e} to {P_high:.2e} Torr")
print(f"n=h at {P_equal:.2e} Torr, n={np.sqrt(Ki):.3e} cm^-3")
print(f"Correction at 1e-3 Torr: predicted {100*predicted:.3f} %")
print(f"Correction at 1e-3 Torr: minimum {100*observed:.3f} %")
print(f"Degeneracy measure n/NC {n_main/NC:.2e}")
print(f"Vacant oxygen-site fraction {V2_main/site_density:.2e}")
print(f"Deep acceptor {deep_acceptor:.1f} eV: neutral {deep[2]/A_main:.3f}")
print(f"Deep acceptor: n/n_law {deep[0]/n_law(P_main):.3f}")
print(f"Deep acceptor: exponent {local_slope(deep):.4f}")
print(f"Relative permittivity {permittivity:.0f}")
print(f"Debye length {debye_m*1e9:.2f} nm")
print(f"Coulomb screening: n factor {coulomb_factor:.3f}")
print(f"Pair binding {pair_binding:.2f} eV: n factor {pair_factor:.3f}")
print(f"Removal energy lower by 0.1 eV: n factor {energy_factor:.3f}")
print(f"Vacancy entropy +1 kB: n factor {entropy_factor:.3f}")
print(f"Band mass 5 instead of 4: n factor {mass_factor:.3f}")
print(f"O2 arrival rate {flux:.3e} cm^-2 s^-1")
print(f"Oxygen removed from film {oxygen_removed:.3e} cm^-2")
print(f"Reaction probability for 1 hour at equilibrium exchange rate {reaction_probability:.2e}")
print(f"Frozen film, 300 K: holes {np.exp(log_h_room):.2e} cm^-3")
print(f"Frozen film, 300 K: log10(n in cm^-3) {log10_n_room:.1f}")
print("every check passed")
```

Running it gives:

```
Temperature 1000 K; kT 0.08617 eV
Acceptors A 1.00e+19 cm^-3; film 200 nm
Lattice parameter 0.39 nm
Oxygen sites 5.057e+22 cm^-3
Removal energy 5.80 eV
Band masses 4.0 electron masses
Gap at 1000 K 2.60 eV; at 300 K 3.20 eV
Acceptor depth 0.30 eV
Depth of electron on V1 0.30 eV
O2 rotational temperature 2.1 K
O2 vibrational temperature 2300 K
Band density NC=NV 1.222e+21 cm^-3
mu_O at 1 Torr -1.3837 eV
mu_O at 1e-6 Torr -1.9789 eV
Reduction constant K 4.173e+42 cm^-9 Torr^0.5
Product n*h 1.176e+29 cm^-6
Main pressure 1.0e-06 Torr
Main n, quarter law 2.8891e+13 cm^-3
Main n, full neutrality 2.8903e+13 cm^-3
Main n, free-energy minimum 2.8901e+13 cm^-3
Main holes 4.070e+15 cm^-3
Main V2 4.9958e+18 cm^-3; V1 7.683e+12 cm^-3
Main neutral acceptors 4.329e+15 cm^-3
Main exponent from minimum -0.24989
Undoped exponent, 1e-18 Torr -0.16697
P (Torr) | n law | n full (cm^-3) | exponent
7.60e+02 | 1.740e+11 | 1.861e+11 | -0.2337
1.00e-03 | 5.138e+12 | 5.150e+12 | -0.2494
1.00e-06 | 2.889e+13 | 2.890e+13 | -0.2499
1.00e-12 | 9.136e+14 | 9.136e+14 | -0.2500
1.00e-18 | 2.889e+16 | 2.886e+16 | -0.2497
1.00e-30 | 2.889e+19 | 2.056e+19 | -0.2156
Law within 5%: 1.03e-25 to 2.01e+02 Torr
n=h at 5.03e-11 Torr, n=3.430e+14 cm^-3
Correction at 1e-3 Torr: predicted 0.236 %
Correction at 1e-3 Torr: minimum 0.231 %
Degeneracy measure n/NC 2.37e-08
Vacant oxygen-site fraction 9.88e-05
Deep acceptor 0.9 eV: neutral 0.280
Deep acceptor: n/n_law 1.179
Deep acceptor: exponent -0.2193
Relative permittivity 80
Debye length 4.37 nm
Coulomb screening: n factor 1.074
Pair binding 0.30 eV: n factor 1.019
Removal energy lower by 0.1 eV: n factor 1.786
Vacancy entropy +1 kB: n factor 1.649
Band mass 5 instead of 4: n factor 1.398
O2 arrival rate 1.964e+14 cm^-2 s^-1
Oxygen removed from film 9.992e+13 cm^-2
Reaction probability for 1 hour at equilibrium exchange rate 7.07e-05
Frozen film, 300 K: holes 3.83e+11 cm^-3
Frozen film, 300 K: log10(n in cm^-3) -24.7
every check passed
```
